**Bruggeman permittivity: sphere fields, passive root and continuity**

The program tests the equation $f_1(\epsilon_1-\epsilon)/(\epsilon_1+2\epsilon)+f_2(\epsilon_2-\epsilon)/(\epsilon_2+2\epsilon)=0$, where $\epsilon_i$ and $f_i$ are the phase permittivities and volume fractions and $\epsilon$ is the effective permittivity. A finite-volume solution of Laplace's equation is compared with the closed forms for the inner field and the dipole coefficient, and is then used to test both field averages. For 300 random absorbing pairs, the root is followed from one pure phase to the other. The program asserts that it stays passive, that the second root stays amplifying, and that the closed formula agrees with the followed root. For a model metal and dielectric film, the output lists both roots and the optical constants at three metal fractions. It also shows where a fixed plus sign changes root, first as the metal fraction varies at 2 eV and then as the photon energy varies at metal fraction 0.70. Three lossless pairs test the limits of the complex interval and the root selected by vanishing absorption.

## Program and output

```python
"""
Bruggeman effective permittivity of a two-phase film with spherical grains:
    f1 (e1-e)/(e1+2e) + f2 (e2-e)/(e2+2e) = 0,   f1 + f2 = 1.
e1, e2: phase permittivities; e: effective permittivity; f1: fraction of phase 1.
Time factor exp(-i omega t), so a passive medium has Im(e) >= 0.
Result under test: for absorbing phases exactly one root is passive, and it is
the root that runs continuously from e2 at f1=0 to e1 at f1=1.
Permittivities are dimensionless; photon energies are in eV.
"""
import numpy as np
import sympy as sp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def linear_coefficient(e1, e2, f1):
    return (3 * f1 - 1) * e1 + (2 - 3 * f1) * e2


def discriminant(e1, e2, f1):
    return linear_coefficient(e1, e2, f1) ** 2 + 8 * e1 * e2


def plus_root(e1, e2, f1):
    """Fixed + sign with the principal square root of the discriminant."""
    root = np.sqrt(discriminant(e1, e2, f1) + 0j)
    return (linear_coefficient(e1, e2, f1) + root) / 4


def passive_root(e1, e2, f1):
    """Of the two roots, return the one with the larger imaginary part."""
    first = plus_root(e1, e2, f1)
    second = linear_coefficient(e1, e2, f1) / 2 - first
    return np.where(first.imag > second.imag, first, second)


def wedge_formula(e1, e2, f1):
    """Closed form measured from the bisector of the two phase angles."""
    w = np.sqrt(e1 + 0j) * np.sqrt(e2 + 0j)
    z = linear_coefficient(e1, e2, f1) / w
    return w * (z + np.sqrt(z * z + 8)) / 4


def sphere_numerical(e_in, e_out, cells_per_radius=100, outer_radius=40):
    """Finite volumes for potential g(r) cos(theta), unit sphere, unit field.
    Returns inner field and the coefficient of cos(theta)/r^2 outside."""
    h = 1.0 / cells_per_radius
    count = cells_per_radius * outer_radius
    r = (np.arange(count) + 0.5) * h
    eps = np.where(r < 1, e_in, e_out).astype(complex)
    face_r = np.arange(1, count) * h
    face_eps = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1])
    link = face_eps * face_r ** 2 / h
    edge = e_out * outer_radius ** 2 / (h / 2)
    diagonal = -2 * eps * h
    diagonal[:-1] -= link
    diagonal[1:] -= link
    diagonal[-1] -= edge
    bands = np.zeros((3, count), dtype=complex)
    bands[0, 1:] = link
    bands[1] = diagonal
    bands[2, :-1] = link
    source = np.zeros(count, dtype=complex)
    source[-1] = edge * outer_radius
    g = solve_banded((1, 1), bands, source)
    inside = cells_per_radius // 2
    outside = 2 * cells_per_radius
    dipole = (g[outside] + r[outside]) * r[outside] ** 2
    return -g[inside] / r[inside], dipole


def show(value):
    value = complex(value)
    return f"{value.real:.4f}{value.imag:+.4f}i"


# Sphere fields: numerical solution of Laplace's equation against closed forms.
test_in, test_out = -3 + 1j, 2 + 0.5j
field_num, dipole_num = sphere_numerical(test_in, test_out)
field_formula = 3 * test_out / (test_in + 2 * test_out)
dipole_formula = (test_in - test_out) / (test_in + 2 * test_out)
assert abs(field_num / field_formula - 1) < 3e-3
assert abs(dipole_num / dipole_formula - 1) < 3e-3

# Algebra from the self-consistency condition to the quadratic.
s1, s2, se, sf = sp.symbols("s1 s2 se sf")
condition = sf * (s1 - se) / (s1 + 2 * se) + (1 - sf) * (s2 - se) / (s2 + 2 * se)
cleared = sp.cancel(condition * (s1 + 2 * se) * (s2 + 2 * se))
quadratic = 2 * se ** 2 - linear_coefficient(s1, s2, sf) * se - s1 * s2
assert sp.expand(cleared + quadratic) == 0

# Track the root from e2 in small steps of f1 for random absorbing pairs.
# Newton iteration on a quadratic goes to the nearer root.
rng = np.random.default_rng(7)
cases, steps = 300, 2000
angle1, angle2 = rng.uniform(0.15, np.pi - 0.15, (2, cases))
size1, size2 = 10 ** rng.uniform(-1, 1, (2, cases))
r1, r2 = size1 * np.exp(1j * angle1), size2 * np.exp(1j * angle2)
tracked = r2.copy()
low, high = np.minimum(angle1, angle2), np.maximum(angle1, angle2)
for fraction in np.linspace(0, 1, steps + 1):
    b = linear_coefficient(r1, r2, fraction)
    for _ in range(6):
        tracked = tracked - (2 * tracked ** 2 - b * tracked - r1 * r2) / (4 * tracked - b)
    other = b / 2 - tracked
    assert np.all(tracked.imag > 0) and np.all(other.imag < 0)
    assert np.all(np.angle(tracked) > low - 1e-8)
    assert np.all(np.angle(tracked) < high + 1e-8)
    assert np.allclose(tracked, wedge_formula(r1, r2, fraction), rtol=1e-8, atol=1e-10)
assert np.allclose(tracked, r1, rtol=1e-8, atol=1e-10)

# Worked film: Drude metal grains (phase 1) and dielectric grains (phase 2).
background, plasma, damping, dielectric = 4.0, 9.0, 0.2, 2.25


def metal(energy):
    return background - plasma ** 2 / (energy ** 2 + 1j * damping * energy)


energy = 2.0
em = metal(energy)
tiny = 1e-6
slope_num = (passive_root(em, dielectric, tiny) - dielectric) / tiny
slope_formula = 3 * dielectric * (em - dielectric) / (em + 2 * dielectric)
assert abs(slope_num / slope_formula - 1) < 1e-4

print("Sphere test: inner field / applied field")
print(" numerical", show(field_num), " formula", show(field_formula))
print(" dipole coefficient / (a^3 E0):")
print(" numerical", show(dipole_num), " formula", show(dipole_formula))
print(f"Tracked random pairs: {cases}, steps in f1: {steps}")
print(f"Metal: background {background}, plasma {plasma} eV, damping {damping} eV")
print(f"Dielectric permittivity {dielectric}; photon energy {energy} eV")
print("Metal permittivity", show(em))
print("Dilute slope d(eps)/d(f1): numerical", show(slope_num))
print(" formula", show(slope_formula))

for fraction in (0.05, 0.30, 0.70):
    b = linear_coefficient(em, dielectric, fraction)
    plus = plus_root(em, dielectric, fraction)
    minus = b / 2 - plus
    chosen = complex(passive_root(em, dielectric, fraction))
    index = np.sqrt(chosen)
    residual = (fraction * (em - chosen) / (em + 2 * chosen)
                + (1 - fraction) * (dielectric - chosen) / (dielectric + 2 * chosen))
    assert abs(residual) < 1e-10
    assert index.real > 0 and index.imag > 0
    assert (plus.imag > 0) != (minus.imag > 0)
    print(f"f1={fraction:.2f}: b = {show(b)}")
    print("  D =", show(discriminant(em, dielectric, fraction)))
    print("  plus root", show(plus), " minus root", show(minus))
    print("  selected", show(chosen), " n+ik =", show(index))

# Both averages, with fields from the numerical sphere solution.
fraction = 0.30
chosen = complex(passive_root(em, dielectric, fraction))
field1, _ = sphere_numerical(em, chosen)
field2, _ = sphere_numerical(dielectric, chosen)
mean_field = fraction * field1 + (1 - fraction) * field2
mean_displacement = fraction * em * field1 + (1 - fraction) * dielectric * field2
assert abs(mean_field - 1) < 5e-3
assert abs(mean_displacement / (chosen * mean_field) - 1) < 1e-2
print("f1=0.30, numerical fields / E0: metal", show(field1))
print("  dielectric", show(field2), " mean", show(mean_field))
print("  mean D / mean E", show(mean_displacement / mean_field))

# Fractions where the fixed-sign rule changes root.
imag_d = lambda x: discriminant(em, dielectric, x).imag
switches = [brentq(imag_d, 0.0, 0.35), brentq(imag_d, 0.35, 1.0)]
for place, inward in zip(switches, (1, -1)):
    assert discriminant(em, dielectric, place).real < 0
    assert plus_root(em, dielectric, place + inward * 1e-4).imag > 0
    assert plus_root(em, dielectric, place - inward * 1e-4).imag < 0
print(f"Fixed + rule changes root at f1 = {switches[0]:.4f} and {switches[1]:.4f}")

# In a spectrum, refining the grid shrinks true changes but not a root jump.
largest = []
for points in (2001, 4001):
    energies = np.linspace(1, 6, points)
    em_spectrum = metal(energies)
    good = passive_root(em_spectrum, dielectric, 0.7)
    fixed = plus_root(em_spectrum, dielectric, 0.7)
    largest.append((np.abs(np.diff(good)).max(), np.abs(np.diff(fixed)).max()))
assert 0.4 < largest[1][0] / largest[0][0] < 0.6
assert largest[1][1] / largest[0][1] > 0.9 and largest[1][1] > 1
flips = np.flatnonzero(np.diff((fixed.imag < 0).astype(int)))
assert len(flips) == 1
flip_energy = (energies[flips[0]] + energies[flips[0] + 1]) / 2
print(f"Spectrum 1 to 6 eV, f1=0.70: + rule changes root at {flip_energy:.3f} eV")
print(f"  jump of + rule in permittivity {largest[1][1]:.3f}")
print(f"  largest grid step of passive root {largest[1][0]:.3f}")

# Lossless phases of opposite sign, approached through small absorption.
grid = np.linspace(0, 1, 2001)
for A, B in ((3.0, 2.0), (10.0, 2.0), (0.5, 2.0)):
    edge_low = (np.sqrt(A) - np.sqrt(2 * B)) ** 2 / (3 * (A + B))
    edge_high = (np.sqrt(A) + np.sqrt(2 * B)) ** 2 / (3 * (A + B))
    pairs = np.array([np.roots([2, -linear_coefficient(-A, B, x), A * B]) for x in grid])
    inside = np.abs(pairs.imag).max(axis=1) > 1e-6
    assert abs(grid[inside][0] - edge_low) < 6e-4
    assert abs(grid[inside][-1] - edge_high) < 6e-4
    assert np.allclose(np.abs(pairs[inside]) ** 2, A * B / 2, rtol=1e-8)
    print(f"Lossless e1={-A}, e2={B}: complex for {edge_low:.4f} < f1 < {edge_high:.4f}")
    samples = ((edge_low / 2, 1 if A < 2 * B else -1),
               ((1 + edge_high) / 2, 1 if A < B / 2 else -1))
    for x, expected_sign in samples:
        limit = complex(passive_root(-A + 1e-7j, B, x))
        b = linear_coefficient(-A, B, x)
        expected = (b + expected_sign * np.sqrt(discriminant(-A, B, x))) / 4
        assert abs(limit - expected) < 1e-5
        found_sign = "+" if limit.real > b / 4 else "-"
        print(f"  f1={x:.4f}: eps={limit.real:.4f}, sign {found_sign}")
    middle = (edge_low + edge_high) / 2
    print(f"  f1={middle:.4f}: eps={show(passive_root(-A + 1e-7j, B, middle))}")

print("all tests passed")
```

Printed output:

```
Sphere test: inner field / applied field
 numerical 1.7999-2.1001i  formula 1.8000-2.1000i
 dipole coefficient / (a^3 E0):
 numerical -0.7998+2.0998i  formula -0.8000+2.1000i
Tracked random pairs: 300, steps in f1: 2000
Metal: background 4.0, plasma 9.0 eV, damping 0.2 eV
Dielectric permittivity 2.25; photon energy 2.0 eV
Metal permittivity -16.0495+2.0050i
Dilute slope d(eps)/d(f1): numerical 10.5796+0.6648i
 formula 10.5796+0.6648i
f1=0.05: b = 17.8046-1.7042i
  D = 25.2076-24.5963i
  plus root 5.8253-0.9854i  minus root 3.0770+0.1333i
  selected 3.0770+0.1333i  n+ik = 1.7545+0.0380i
f1=0.30: b = 4.0800-0.2005i
  D = -272.2853+34.4531i
  plus root 1.2805+4.0834i  minus root 0.7595-4.1836i
  selected 1.2805+4.0834i  n+ik = 1.6673+1.2245i
f1=0.70: b = -17.8795+2.2054i
  D = 25.9198-42.7752i
  plus root -2.9294-0.3164i  minus root -6.0103+1.4191i
  selected -6.0103+1.4191i  n+ik = 0.2875+2.4684i
f1=0.30, numerical fields / E0: metal 0.2550-0.7159i
  dielectric 1.3193+0.3068i  mean 1.0000+0.0000i
  mean D / mean E 1.2806+4.0833i
Fixed + rule changes root at f1 = 0.1192 and 0.5885
Spectrum 1 to 6 eV, f1=0.70: + rule changes root at 2.678 eV
  jump of + rule in permittivity 4.003
  largest grid step of passive root 0.108
Lossless e1=-3.0, e2=2.0: complex for 0.0048 < f1 < 0.9285
  f1=0.0024: eps=1.9176, sign +
  f1=0.9643: eps=-2.5603, sign -
  f1=0.4667: eps=0.0000+1.7321i
Lossless e1=-10.0, e2=2.0: complex for 0.0375 < f1 < 0.7403
  f1=0.0188: eps=2.2840, sign -
  f1=0.8701: eps=-7.2907, sign -
  f1=0.3889: eps=0.0000+3.1623i
Lossless e1=-0.5, e2=2.0: complex for 0.2229 < f1 < 0.9771
  f1=0.1114: eps=1.4984, sign +
  f1=0.9886: eps=-0.5531, sign +
  f1=0.6000: eps=0.0000+0.7071i
all tests passed
```
